# Finite Ohmic Contacts and the Transfer-Length Measurement of Sheet Resistance

A thin conducting semiconductor sheet carries a row of identical rectangular metal contacts. Each contact has length $d$ along the current and width $W$ across it. Current enters the sheet from one contact, crosses a gap of length $L$, and leaves through the next. The measured resistance contains both the gap and the contacts, and a mobility calculated from it with a known carrier density is too low unless the contact part is removed or negligible.

Three material parameters enter. The sheet resistance is $R_{sh}$ in the gaps and $R_{sk}$ under the metal; the two may differ, because forming a contact can alter the semiconductor below it. The contact resistivity $\rho_c$ is the voltage across the metal–semiconductor interface divided by the current density through it, so its unit is $\Omega\,\mathrm{cm^2}$.

Conduction is steady and linear, $\rho_c$ is uniform, and the sheet is thin enough to have one potential at each position along the current. The metal is an equipotential, fed from above. The conducting strip is as wide as the contacts, so nothing varies across $W$.

## (a) Current and voltage under one contact

**Question.** Current $I_0$ enters the region under a contact at its front edge, $x=0$, and none leaves the region through the sheet at the far edge, $x=d$. Find the sheet current $I(x)$, the sheet potential $V(x)$ relative to the metal, and the front resistance $R_c=V(0)/I_0$. Examine short and long contacts.

**Solution.** Count $I$ as positive towards increasing $x$. A slice of length $dx$ has lateral resistance $R_{sk}\,dx/W$, and the potential falls in the direction of the current:

$$\frac{dV}{dx}=-\frac{R_{sk}}{W}I .$$

The interface above the slice has area $W\,dx$ and carries current density $V/\rho_c$ into the metal. The sheet loses this current:

$$\frac{dI}{dx}=-\frac{W}{\rho_c}V .$$

Differentiate the second equation and insert the first:

$$\frac{d^2I}{dx^2}=-\frac{W}{\rho_c}\frac{dV}{dx}=\frac{R_{sk}}{\rho_c}I=\frac{I}{L_T^2},\qquad L_T=\sqrt{\frac{\rho_c}{R_{sk}}} .$$

The quantity $L_T$ is the transfer length. A convenient general solution is

$$I=A\sinh\frac{d-x}{L_T}+B\cosh\frac{d-x}{L_T}.$$

At $x=d$ the first term vanishes and the second equals $B$, so $I(d)=0$ gives $B=0$. The condition $I(0)=I_0$ then fixes $A$:

$$I(x)=I_0\,\frac{\sinh[(d-x)/L_T]}{\sinh(d/L_T)} .$$

The current-loss equation gives $V=-(\rho_c/W)\,dI/dx$. The derivative of the argument $(d-x)/L_T$ supplies a second minus sign, and $\rho_c/L_T=R_{sk}L_T$. Therefore

$$V(x)=I_0\,\frac{R_{sk}L_T}{W}\,\frac{\cosh[(d-x)/L_T]}{\sinh(d/L_T)} .$$

At the front edge, with $u=d/L_T$,

$$\boxed{R_c=\frac{R_{sk}L_T}{W}\coth u .}$$

This resistance covers more than the interface. From the two first-order equations,

$$-\frac{d(VI)}{dx}=\frac{R_{sk}}{W}I^2+\frac{W}{\rho_c}V^2 .$$

Integrate from $0$ to $d$. Since $I(d)=0$, the left side gives $V(0)I_0=I_0^2R_c$. The right side is the heat produced in the sheet under the metal plus the heat produced at the interface, so $R_c$ accounts for both.

*Short contact.* For small $u$,

$$\coth u=\frac{1+u^2/2+\cdots}{u(1+u^2/6+\cdots)}=\frac1u+\frac u3+\cdots .$$

Using $R_{sk}L_T/u=\rho_c/d$ and $L_Tu=d$,

$$R_c\simeq\frac{\rho_c}{Wd}+\frac{R_{sk}d}{3W}.$$

The first term is the interface resistance with the whole area in use. The factor $1/3$ arises because the sheet current falls almost linearly to zero, and $\int_0^d(1-x/d)^2dx=d/3$.

*Long contact.* For large $u$, $\coth u\to1$ and

$$R_c\to\frac{R_{sk}L_T}{W}=\frac{\sqrt{\rho_cR_{sk}}}{W}.$$

The current decays as $e^{-x/L_T}$, and a fraction $1-1/e$, about 63%, has entered the metal within one transfer length. Further lengthening hardly lowers the resistance, because the added area receives little current.

## (b) What a third contact measures

**Question.** Current flows from contact 1 to contact 2. Contact 3, beyond contact 2, is joined only to an ideal voltmeter. What is its voltage relative to the metal of contact 2, divided by $I_0$?

**Solution.** Contact 3 draws no net current. In steady state no current can then flow in the gap between contacts 2 and 3, since it would have nowhere to go. This justifies $I(d)=0$ for contact 2, and it also means that the potential in that gap is constant and equal to $V(d)$.

Under contact 3 the equations of part (a) hold with zero sheet current at both edges. Their solution is zero current throughout, hence zero voltage across the interface. The metal of contact 3 therefore takes the potential $V(d)$. The end resistance is

$$R_e=\frac{V(d)}{I_0}=\frac{R_{sk}L_T}{W}\,\frac1{\sinh u}.$$

Reversing the current reverses both $V(d)$ and $I_0$ and leaves $R_e$ unchanged.

For a long contact, $R_e\simeq2(R_{sk}L_T/W)e^{-u}$: little current reaches the far edge, so little voltage remains there. For a short contact, $1/\sinh u\simeq1/u-u/6$, and

$$R_c-R_e\simeq\frac{R_{sk}L_T}{W}\left(\frac u3+\frac u6\right)=\frac{R_{sk}d}{2W}.$$

The two resistances become nearly equal, and their small difference carries the information about $R_{sk}$.

## (c) What the transfer-length line determines

**Question.** Resistances are measured for several gaps between identical contacts. What do the slope and intercept give? Do they determine $\rho_c$?

**Solution.** The gap is in series with two contacts. The second contact is the mirror image of the first, with the current reversed, and has the same resistance. Thus

$$R_{tot}(L)=\frac{R_{sh}}{W}L+2R_c .$$

The slope times $W$ is $R_{sh}$, and half the intercept at $L=0$ is $R_c$. This separation needs no assumption about $R_{sk}$. Extrapolation to zero resistance gives

$$L_0=-\frac{2R_cW}{R_{sh}}=-2\,\frac{R_{sk}}{R_{sh}}\,L_T\coth u .$$

Reading this as $-2L_T$ requires both a long contact and $R_{sk}=R_{sh}$, apart from an accidental cancellation of the two factors.

The line does not determine $\rho_c$, because one number, $R_c$, depends on two unknowns. To see which pairs are allowed, let $w=d/L_T$ for a trial pair and hold the measured $R_c$ fixed. From $WR_c=R_{sk}(d/w)\coth w$ and $\rho_c=R_{sk}d^2/w^2$,

$$R_{sk}=\frac{WR_c}{d}\,w\tanh w,\qquad
\rho_c=WdR_c\,\frac{\tanh w}{w}.$$

Every $w>0$ gives a pair that reproduces the whole line. As $w$ grows, $w\tanh w$ rises from zero without limit. Meanwhile

$$\frac{d}{dw}\frac{\tanh w}{w}=\frac{w-\sinh w\cosh w}{w^2\cosh^2w}<0,$$

because $\sinh w\cosh w=\tfrac12\sinh2w>w$. A larger assumed $R_{sk}$ therefore means a smaller inferred $\rho_c$. The line alone supplies the bound $\rho_c<WdR_c$, approached when the sheet under the metal has negligible resistance.

If $R_{sk}=R_{sh}$ is known independently, the first relation has one root $w$, and $\rho_c$ follows. If the equality is merely assumed, the root is still unique but may belong to the wrong pair.

## (d) Completing the separation

**Question.** Use $R_c$ and $R_e$ to find $R_{sk}$ and $\rho_c$. How do relative errors in the two resistances affect $\rho_c$?

**Solution.** The ratio of the resistances removes their common prefactor:

$$\frac{R_c}{R_e}=\cosh u,\qquad u=\operatorname{arccosh}\frac{R_c}{R_e}.$$

The difference of their squares isolates it:

$$R_c^2-R_e^2=\left(\frac{R_{sk}L_T}{W}\right)^2\frac{\cosh^2u-1}{\sinh^2u}
=\left(\frac{R_{sk}L_T}{W}\right)^2 .$$

Define $D=\sqrt{R_c^2-R_e^2}=R_{sk}L_T/W$. Since $L_T=d/u$,

$$\boxed{R_{sk}=\frac{WuD}{d},\qquad \rho_c=R_{sk}L_T^2=\frac{WdD}{u}.}$$

For the errors, write $\ln\rho_c=\ln(Wd)+\tfrac12\ln(R_c^2-R_e^2)-\ln u$. At fixed $R_e$, the square-root term contributes $R_c^2/(R_c^2-R_e^2)=\coth^2u$. Differentiating $\cosh u=R_c/R_e$ gives $\partial u/\partial\ln R_c=\coth u$. Hence

$$S_c=\frac{\partial\ln\rho_c}{\partial\ln R_c}=\coth^2u-\frac{\coth u}{u}.$$

At fixed $R_c$ the square-root term contributes $-1/\sinh^2u$, while $\partial u/\partial\ln R_e=-\coth u$, so

$$S_e=\frac{\partial\ln\rho_c}{\partial\ln R_e}=\frac{\coth u}{u}-\frac1{\sinh^2u}.$$

They add to one, because $\coth^2u-1/\sinh^2u=1$. This is a scaling law: multiplying both resistances by one factor multiplies $\rho_c$ by that factor.

For a long contact $S_e\simeq1/u$ looks harmless, but $R_e$ itself is exponentially small. A fixed absolute error $\Delta R_e$ causes a relative error in $\rho_c$ of about $\Delta R_e\,e^u/(2uD)$, so the method needs a contact that is not many transfer lengths long. A very short contact fails in another way. From $R_{sk}=WuD/d$, the same steps give $\partial\ln R_{sk}/\partial\ln R_c=\coth^2u+\coth u/u\simeq2/u^2$ for small $u$, about 200 at $u=0.1$. There $\rho_c$ is still well determined but $R_{sk}$ is not, so the full separation works best for $u$ of order one.

## (e) A worked extraction, including mobility

**Question.** Take $W=100\ \mu\mathrm m$, $d=2\ \mu\mathrm m$, $R_{sh}=80\ \Omega/\square$, $R_{sk}=60\ \Omega/\square$ and $\rho_c=1.0\times10^{-6}\ \Omega\,\mathrm{cm^2}$. The electron sheet density in the gaps is known independently to be $N_s=4.0\times10^{13}\ \mathrm{cm^{-2}}$. Generate resistance data and extract the parameters and the mobility. What happens if $R_e$ is not used?

**Solution.** The data come from a resistor network. Each contact is cut into 400 cells, joined laterally by the sheet resistance and vertically to the metal by the interface conductance. Kirchhoff's equations are solved numerically, with a third contact left floating. The data contain no noise, so they illustrate the extraction and not the accuracy of an experiment.

| Gap ($\mu$m) | $R_{tot}$ ($\Omega$) |
|---:|---:|
| 2 | 3.2956 |
| 4 | 4.8956 |
| 8 | 8.0956 |
| 16 | 14.4956 |
| 32 | 27.2956 |

The slope is $(27.2956-3.2956)/30=0.8000\ \Omega/\mu\mathrm m$. Multiplication by $100\ \mu\mathrm m$ gives $R_{sh}=80.0\ \Omega/\square$. The intercept is $3.2956-2(0.8000)=1.6956\ \Omega$, so $R_c=0.8478\ \Omega$. The floating contact gives $R_e=0.3446\ \Omega$.

The full separation now proceeds as follows:

$$u=\operatorname{arccosh}\frac{0.8478}{0.3446}=1.549,$$

$$D=\sqrt{0.8478^2-0.3446^2}=0.7746\ \Omega,$$

$$R_{sk}=\frac{(10^{-2})(1.549)(0.7746)}{2\times10^{-4}}=60.0\ \Omega/\square,$$

$$\rho_c=\frac{(10^{-2})(2\times10^{-4})(0.7746)}{1.549}=1.00\times10^{-6}\ \Omega\,\mathrm{cm^2}.$$

Lengths are in centimetres in the last two lines. The transfer length is $2/1.549=1.29\ \mu\mathrm m$, and 74% of the current enters the metal within that distance. This exceeds the long-contact value of 63% because all the current must leave the sheet within $2\ \mu\mathrm m$.

Without $R_e$, suppose that $R_{sk}=R_{sh}$. The relation $WR_c=R_{sh}L_T\coth(d/L_T)$ then has the root $L_T=1.019\ \mu\mathrm m$, found numerically, and gives $\rho_c=8.30\times10^{-7}\ \Omega\,\mathrm{cm^2}$. This is 17% below the input value, although the pair reproduces the resistance line. It predicts $R_e=0.2335\ \Omega$ instead of $0.3446\ \Omega$, so the end measurement exposes the error.

The cruder long-contact reading takes $L_T=|L_0|/2=2.1195/2=1.060\ \mu\mathrm m$ and gives $\rho_c=R_{sh}L_T^2=8.98\times10^{-7}\ \Omega\,\mathrm{cm^2}$, which is 10% low. It is closer here because two errors partly cancel:

$$\frac{\rho_{c,\mathrm{long}}}{\rho_c}=\frac{(WR_c)^2}{R_{sh}\rho_c}=\frac{R_{sk}}{R_{sh}}\coth^2u=(0.75)(1.0945)^2=0.898.$$

The wrong sheet resistance lowers the estimate, and replacing $\coth u$ by one raises it.

For the mobility, the sheet conductance in the gap is $1/R_{sh}=qN_s\mu$, with $q$ the elementary charge. Therefore

$$\mu=\frac1{qN_sR_{sh}}=\frac1{(1.602\times10^{-19})(4.0\times10^{13})(80)}
=1950\ \mathrm{cm^2/Vs}.$$

If the total resistance of the $2\ \mu\mathrm m$ device were assigned to its gap, the result would be

$$\mu_{2t}=\frac{L}{WqN_sR_{tot}}=1950\times\frac{1.6000}{3.2956}=947\ \mathrm{cm^2/Vs}.$$

The contacts supply slightly more than half of this device's resistance, so the apparent mobility is less than half the channel value. The slope method removes this error, but an error in $N_s$ still enters $\mu$ inversely.

## (f) Where the thin-sheet model begins to fail

**Question.** Let the layer be $t=200$ nm thick. Derive the leading effect of its thickness on $\rho_c$, and estimate the other neglected effects in the example.

**Solution.** Let $z$ run from the insulating bottom, $z=0$, to the contacted surface, $z=t$, and let $J$ be the current density entering the metal. To leading order the lateral current is uniform through the thickness. Charge conservation then makes the vertical current density grow linearly, $j_z=Jz/t$. The layer's resistivity is $R_{sk}t$, so

$$\frac{\partial\phi}{\partial z}=-R_{sk}Jz,\qquad
\phi(z)=\phi(t)+\frac{R_{sk}J}{2}(t^2-z^2).$$

The average of $t^2-z^2$ over the layer is $2t^2/3$. Relative to the metal, $\phi(t)=J\rho_c$, and therefore

$$\bar\phi=J\left(\rho_c+\frac{R_{sk}t^2}{3}\right).$$

The lateral current responds to the mean potential, so the contact behaves as if its resistivity were larger by

$$\frac{R_{sk}t^2}{3}=\frac{60(2\times10^{-5})^2}{3}=8.0\times10^{-9}\ \Omega\,\mathrm{cm^2},$$

which is 0.8% of $\rho_c$. A two-dimensional resistor network with 10 nm cells raises $R_c$ by 0.50% and the extracted $\rho_c$ by 0.78%, relative to the thin-sheet values. The correction is small because $t^2\ll3L_T^2$; a contact with much lower $\rho_c$ on the same layer would violate this condition. The estimate also assumes that the interface lies on the top surface. A contact that sinks a depth $p$ into the layer, as alloyed contacts do, takes current through its side walls as well. With the same $\rho_c$ on the walls, each wall has conductance $Wp/\rho_c=0.05$ S for $p=50$ nm, about 4% of $1/R_c$. At fixed $R_{sk}$ this geometry lowers $R_c$ by about 4% and the extracted $\rho_c$ by about 6%, an effect opposite in sign to the thickness term and several times larger.

*Gap length.* If every gap is $\delta=50$ nm longer than its nominal value, the slope is unchanged but the apparent $R_c$ rises by $R_{sh}\delta/(2W)=0.020\ \Omega$, or 2.4%. If the contacts keep their length, $R_e$ is unchanged, and the sensitivity $S_c=0.491$ turns this into a 1.2% error in $\rho_c$. If the gaps instead widen at the expense of the contacts, the shorter contacts raise both $R_c$ and $R_e$, and an extraction with the nominal $d$ has a larger error. The other sensitivity is $S_e=0.509$, so a 1% error in $R_e$ would shift $\rho_c$ by about 0.5%.

*Strip width.* The model takes the strip to be exactly as wide as the contacts. If it extends beyond them, the gaps are wider than $W$ and some current passes around contact 2. For a margin of $2.5\ \mu\mathrm m$ on each side, a planar network gives a slope times $W$ about 5% low, hence a mobility about 5% high, an $R_e$ about 6% high and an extracted $\rho_c$ about 4% high.

*Metal resistance.* For an assumed metal sheet resistance of $0.10\ \Omega/\square$, with current drawn from the far edge of the metal, a network calculation raises $R_c$ by 0.1%. The feed matters. A bare metal finger of the same size has an end-to-end resistance of $0.10\times100/2=5.0\ \Omega$, well above $R_c$. Fed from one end, it could not be treated as an equipotential.

*Linearity.* At a test current of 1 mA the largest interface voltage is 0.85 mV, compared with $k_BT/q=25.9$ mV at 300 K. A contact whose current bends on the scale of $k_BT/q$ or more is therefore nearly linear here. The gap field is 8 V/cm, far below the rough kV/cm scale at which electron drift in GaAs departs from Ohm's law.

*Relation to real contacts.* The parameters lie in the rough regime of alloyed contacts to n-type GaAs: the density corresponds to $2\times10^{18}\ \mathrm{cm^{-3}}$ over 200 nm if surface depletion in the gaps, roughly 20 nm at this doping, is ignored, and $\rho_c$ near $10^{-6}\ \Omega\,\mathrm{cm^2}$ is a plausible order of magnitude. The value of $R_{sk}$ is chosen for illustration. The contact is deliberately short: at $d=20\ \mu\mathrm m$, with all else fixed, $R_e$ would be about $3\times10^{-7}\ \Omega$, or 0.3 nV at 1 mA. This value holds for a strip exactly as wide as the contact; with a margin of a few micrometres, current passing around the contact would dominate the measured end voltage. Alloying can break the assumption of equal sheet resistances, which moves the inferred $\rho_c$ by 17% in this example. It can also make the interface uneven. The extraction then returns effective parameters of a uniform model, and the size of that error has not been estimated here.
